# Why very fast freezing of (001) silicon can leave amorphous material: verification in Python

```python
"""Why very fast freezing of (001) silicon can leave amorphous material.

Result under test: an amorphous front overtakes a crystal front only below
a temperature T_cross that is lower than the amorphous melting temperature,
and, when both fronts have the same attachment barrier, only if crystalline
ordering has the smaller kinetic prefactor.
Front speed: v = A exp(-Q/kT) [1 - exp(-x)],
x = (L/k)(1/T - 1/T_melt), with L the latent heat per atom.
A: rate prefactor, Q: attachment barrier, k: Boltzmann constant.
Heat-flow runs follow the crystal branch and show when it gets that cold.
Material values are rough; A, Q and the excess entropy are model choices.
"""
import heapq
import math
import numpy as np
from scipy.constants import Boltzmann, elementary_charge, Avogadro
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

KB = Boltzmann / elementary_charge       # eV/K
T_MELT = 1685.0                          # crystal melting temperature, K
L_CRYSTAL = 0.52                         # eV/atom
H_EXCESS = 0.13                          # amorphous minus crystal, eV/atom
S_EXCESS = 0.45 * KB                     # amorphous minus crystal, eV/K
L_AMORPH = L_CRYSTAL - H_EXCESS
BARRIER = 0.30                           # eV
A_CRYSTAL = 350.0                        # m/s
A_AMORPH = 1400.0                        # m/s
LATTICE = 0.543e-9                       # m
K_SOLID, K_LIQUID = 25.0, 50.0           # W/(m K)
HEAT_CAP = 2.3e6                         # J/(m^3 K)
T_BASE = 300.0                           # K
DEPTH = 50e-9                            # initial melt depth, m
LATENT_VOL = L_CRYSTAL * elementary_charge * 8 / LATTICE**3


def amorphous_melting(s_excess=S_EXCESS):
    return L_AMORPH / (L_CRYSTAL / T_MELT - s_excess)


T_AMORPH = amorphous_melting()


def front_speed(temp, prefactor, latent, melting):
    drive = latent / KB * (1 / temp - 1 / melting)
    return prefactor * math.exp(-BARRIER / (KB * temp)) * -math.expm1(-drive)


def crystal_speed(temp, prefactor=A_CRYSTAL):
    return front_speed(temp, prefactor, L_CRYSTAL, T_MELT)


def amorphous_speed(temp, prefactor=A_AMORPH, melting=T_AMORPH):
    return front_speed(temp, prefactor, L_AMORPH, melting)


# Amorphous melting temperature from the free-energy curves themselves
def liquid_minus_amorphous(temp):
    liquid = L_CRYSTAL * (1 - temp / T_MELT)
    amorphous = H_EXCESS - temp * S_EXCESS
    return liquid - amorphous


ta_root = brentq(liquid_minus_amorphous, 800, 1684)
assert abs(ta_root - T_AMORPH) < 1e-6

# Maximum crystal speed: closed form against numerical maximization
x_peak = math.log(1 + L_CRYSTAL / BARRIER)
T_PEAK = 1 / (1 / T_MELT + KB * x_peak / L_CRYSTAL)
V_PEAK = (A_CRYSTAL * math.exp(-BARRIER / (KB * T_PEAK))
          * L_CRYSTAL / (L_CRYSTAL + BARRIER))
best = minimize_scalar(lambda t: -crystal_speed(t), bounds=(600, 1680),
                       method="bounded", options={"xatol": 1e-6})
assert abs(best.x - T_PEAK) < 0.01 and abs(-best.fun - V_PEAK) < 1e-7

# Equal prefactors and equal barriers: undercooling alone never makes the
# amorphous front win
for temp in np.linspace(400, T_AMORPH, 400):
    assert amorphous_speed(temp, A_CRYSTAL) < crystal_speed(temp)


def threshold(a_crystal=A_CRYSTAL, a_amorph=A_AMORPH, s_excess=S_EXCESS):
    """Crossing temperature and largest crystal speed at or above it.

    If the crossing lies below T_PEAK, a cooling front must pass this speed
    to get there, but reaching the speed is not sufficient.
    """
    melting = amorphous_melting(s_excess)
    cross = brentq(lambda t: amorphous_speed(t, a_amorph, melting)
                   - crystal_speed(t, a_crystal), 400, melting)
    return cross, crystal_speed(max(cross, T_PEAK), a_crystal)


T_CROSS, V_CROSS = threshold()
assert T_PEAK < T_CROSS < T_AMORPH
x_at_ta = L_CRYSTAL / KB * (1 / T_AMORPH - 1 / T_MELT)
gap_estimate = -KB * T_AMORPH**2 / L_AMORPH * math.log(
    1 - A_CRYSTAL / A_AMORPH * (1 - math.exp(-x_at_ta)))
gap = T_AMORPH - T_CROSS
assert abs(gap_estimate / gap - 1) < 0.25


def amorphous_width(temp, width=100, height=50, patch=20):
    """First-arrival growth of a striped interface into liquid on a grid.

    Each liquid site takes the phase of the neighbour that reaches it first.
    Returns the amorphous width in the top row; the sides are periodic.
    """
    speeds = (crystal_speed(temp), amorphous_speed(temp))
    left = (width - patch) // 2
    queue = [(0.0, 0, col, int(left <= col < left + patch))
             for col in range(width)]
    heapq.heapify(queue)
    phase = -np.ones((height, width), dtype=int)
    while queue:
        time, row, col, kind = heapq.heappop(queue)
        if phase[row, col] >= 0:
            continue
        phase[row, col] = kind
        for dr in (-1, 0, 1):
            for dc in (-1, 0, 1):
                r, c = row + dr, (col + dc) % width
                if 0 <= r < height and phase[r, c] < 0:
                    delay = math.hypot(dr, dc) / speeds[kind]
                    heapq.heappush(queue, (time + delay, r, c, kind))
    return int(np.sum(phase[-1] == 1))


width_warm = amorphous_width(T_CROSS + 15)
width_cold = amorphous_width(T_CROSS - 15)
assert width_warm == 0 and width_cold > 20


def freeze(heating_time, prefactor=A_CRYSTAL, dz=4e-9, varying_k=False):
    """Crystal front moving to an insulated surface, with heat diffusion.

    Returns lowest front temperature, then speed, front temperature and
    speed from the two heat fluxes when half of the melt has frozen.
    """
    count = int(round(3e-6 / dz))
    z = (np.arange(count) + 0.5) * dz
    length = 2 * math.sqrt(K_SOLID / HEAT_CAP * heating_time)
    temp = T_BASE + (T_MELT - T_BASE) * erfc(
        np.maximum(z - DEPTH, 0) / length)
    cond = np.where(np.arange(1, count) * dz < DEPTH, K_LIQUID, K_SOLID)
    k_max = K_SOLID * T_MELT / T_BASE if varying_k else K_LIQUID
    dt = 0.4 * dz**2 * HEAT_CAP / k_max
    factor = dt / (HEAT_CAP * dz**2)
    front, elapsed, lowest, middle = DEPTH, 0.0, T_MELT, None
    while front > 10e-9:
        assert elapsed < 40e-9
        place = front / dz - 0.5
        j = int(place)
        part = place - j
        r_liquid, r_solid = part / K_LIQUID, (1 - part) / K_SOLID
        share = r_solid / (r_liquid + r_solid)
        t_front = float(share * temp[j] + (1 - share) * temp[j + 1])
        speed = crystal_speed(t_front, prefactor)
        lowest = min(lowest, t_front)
        if middle is None and front <= DEPTH / 2:
            g_solid = (temp[j + 2] - temp[j + 4]) / (2 * dz)
            g_liquid = (temp[j - 3] - temp[j - 1]) / (2 * dz)
            v_flux = (K_SOLID * g_solid - K_LIQUID * g_liquid) / LATENT_VOL
            middle = (speed, t_front, float(v_flux))
        cond[j] = 1 / (r_liquid + r_solid)
        cond[j + 1] = K_SOLID
        if varying_k:
            cond[j + 1:] = 2 * K_SOLID * T_MELT / (temp[j + 1:-1]
                                                   + temp[j + 2:])
        flow = cond * np.diff(temp)
        temp[1:-1] += factor * np.diff(flow)
        temp[0] += factor * flow[0]
        heat = speed * dt * LATENT_VOL / (HEAT_CAP * dz)
        temp[j] += share * heat
        temp[j + 1] += (1 - share) * heat
        front -= speed * dt
        elapsed += dt
    return (lowest,) + middle


heating_ns = (0.3, 1.0, 3.0, 10.0, 30.0)
runs = [freeze(t * 1e-9) for t in heating_ns]
lows = [run[0] for run in runs]
assert all(a < b for a, b in zip(lows, lows[1:]))
assert lows[0] < T_CROSS < lows[-1]
slow = runs[-1]
assert abs(slow[3] / slow[1] - 1) < 0.05      # grid-scale front ripple

# At 30 ns heating, doubling the crystal prefactor about halves the
# undercooling and raises the speed little: heat flow mainly limits the speed
quick = freeze(30e-9, prefactor=2 * A_CRYSTAL)
speed_ratio = quick[1] / slow[1]
under_ratio = (T_MELT - quick[2]) / (T_MELT - slow[2])
assert 1 < speed_ratio < 1.25 and under_ratio < 0.7

# Grid check; tolerances cover the ripple as the front crosses cells
fine = freeze(3e-9, dz=2.5e-9)
assert abs(fine[1] / runs[2][1] - 1) < 0.04
assert abs(fine[0] - runs[2][0]) < 10
varying = freeze(10e-9, varying_k=True)

# Sizes of neglected effects and sensitivity of the threshold
delta_cp = 2.0 / (Avogadro * elementary_charge)   # rough 2 J/(mol K), in eV/K
cp_shift = quad(lambda t: delta_cp * (1 - T_CROSS / t), T_CROSS, T_MELT)[0]
drive_cross = L_CRYSTAL * (1 - T_CROSS / T_MELT)
cp_fraction = cp_shift / drive_cross
assert abs(cp_fraction) < 0.03
regrowth_speed = 5e6 * math.exp(-2.7 / (KB * T_CROSS))
regrowth_nm = regrowth_speed * 10e-9 * 1e9
assert regrowth_nm < 0.1
low_ta = threshold(s_excess=S_EXCESS - 0.1 * KB)
high_ta = threshold(s_excess=S_EXCESS + 0.1 * KB)
half_crystal = threshold(a_crystal=A_CRYSTAL / 2)
half_amorph = threshold(a_amorph=A_AMORPH / 2)
assert half_crystal[1] < V_CROSS
initial_slope = (T_MELT - (T_MELT - 1)) / crystal_speed(T_MELT - 1)

print(f"Crystal melting temperature: {T_MELT:.0f} K")
print(f"Latent heat, crystal / amorphous: {L_CRYSTAL:.2f} / {L_AMORPH:.2f} eV")
print(f"Excess enthalpy: {H_EXCESS:.2f} eV; entropy: {S_EXCESS/KB:.2f} k")
print(f"Attachment barrier: {BARRIER:.2f} eV")
print(f"Prefactors c / a: {A_CRYSTAL:.0f} / {A_AMORPH:.0f} m/s")
print(f"Layer spacing times 1e13 per s: {LATTICE/4*1e13:.0f} m/s")
print(f"Conductivity solid / liquid: {K_SOLID:.0f} / {K_LIQUID:.0f} W/(m K)")
print(f"Heat capacity: {HEAT_CAP:.2e} J/(m3 K); base: {T_BASE:.0f} K")
print(f"Melt depth: {DEPTH*1e9:.0f} nm; latent heat: {LATENT_VOL:.3e} J/m3")
print(f"Amorphous melting temperature Ta: {T_AMORPH:.1f} K")
print(f"Undercooling at Ta: {T_MELT-T_AMORPH:.1f} K")
print(f"Crystal speed at Ta: {crystal_speed(T_AMORPH):.2f} m/s")
print(f"Initial undercooling per speed: {initial_slope:.2f} K/(m/s)")
print(f"Crystal maximum: {V_PEAK:.2f} m/s at {T_PEAK:.1f} K")
print(f"Crossing temperature T*: {T_CROSS:.1f} K")
print(f"Undercooling at T*: {T_MELT-T_CROSS:.1f} K")
print(f"Threshold speed: {V_CROSS:.2f} m/s")
print(f"Gap Ta-T*, root / estimate: {gap:.1f} / {gap_estimate:.1f} K")
print(f"Time per layer at threshold: {LATTICE/4/V_CROSS*1e12:.2f} ps")
print(f"Heat release at threshold: {LATENT_VOL*V_CROSS:.3e} W/m2")
print(f"Solid gradient needed: {LATENT_VOL*V_CROSS/K_SOLID*1e-9:.2f} K/nm")
for shift in (15, -15):
    t = T_CROSS + shift
    print(f"At T*{shift:+d} K, speeds c / a: {crystal_speed(t):.2f} / "
          f"{amorphous_speed(t):.2f} m/s")
print(f"Patch of 20 sites after growth, T*+15 K: {width_warm} sites")
print(f"Patch of 20 sites after growth, T*-15 K: {width_cold} sites")
print("Crystal-branch heat-flow runs (half = half of melt frozen):")
for t, run in zip(heating_ns, runs):
    print(f"Heating {t:.1f} ns: lowest {run[0]:.0f} K; half {run[1]:.2f} m/s,"
          f" {run[2]:.0f} K")
print(f"30 ns: speed from heat fluxes at half: {slow[3]:.2f} m/s")
print(f"30 ns, crystal prefactor doubled: speed ratio {speed_ratio:.3f}")
print(f"30 ns, same change: undercooling ratio {under_ratio:.3f}")
print(f"3 ns, finer grid: lowest {fine[0]:.0f} K; half {fine[1]:.2f} m/s")
print(f"10 ns, k rising as 1/T: lowest {varying[0]:.0f} K; "
      f"half {varying[1]:.2f} m/s")
print(f"Driving energy at T*: {drive_cross*1e3:.1f} meV")
print(f"Heat-capacity term (2 J/(mol K)): {cp_shift*1e3:.2f} meV, "
      f"{100*cp_fraction:.2f} %")
for name, ds, res in (("-0.1 k", -0.1, low_ta), ("+0.1 k", 0.1, high_ta)):
    ta = amorphous_melting(S_EXCESS + ds * KB)
    print(f"Excess entropy {name}: Ta {ta:.0f} K, T* {res[0]:.0f} K, "
          f"threshold {res[1]:.2f} m/s")
print(f"Crystal prefactor halved: T* {half_crystal[0]:.0f} K, "
      f"threshold {half_crystal[1]:.2f} m/s")
print(f"Amorphous prefactor halved: T* {half_amorph[0]:.0f} K, "
      f"threshold {half_amorph[1]:.2f} m/s")
print(f"Solid-phase regrowth at T* in 10 ns: {regrowth_nm:.4f} nm")
print("all good")
```

Output:

```
Crystal melting temperature: 1685 K
Latent heat, crystal / amorphous: 0.52 / 0.39 eV
Excess enthalpy: 0.13 eV; entropy: 0.45 k
Attachment barrier: 0.30 eV
Prefactors c / a: 350 / 1400 m/s
Layer spacing times 1e13 per s: 1358 m/s
Conductivity solid / liquid: 25 / 50 W/(m K)
Heat capacity: 2.30e+06 J/(m3 K); base: 300 K
Melt depth: 50 nm; latent heat: 4.163e+09 J/m3
Amorphous melting temperature Ta: 1445.4 K
Undercooling at Ta: 239.6 K
Crystal speed at Ta: 14.09 m/s
Initial undercooling per speed: 10.63 K/(m/s)
Crystal maximum: 15.74 m/s at 1315.6 K
Crossing temperature T*: 1380.7 K
Undercooling at T*: 304.3 K
Threshold speed: 15.35 m/s
Gap Ta-T*, root / estimate: 64.7 / 54.8 K
Time per layer at threshold: 8.84 ps
Heat release at threshold: 6.390e+10 W/m2
Solid gradient needed: 2.56 K/nm
At T*+15 K, speeds c / a: 15.14 / 12.19 m/s
At T*-15 K, speeds c / a: 15.51 / 18.27 m/s
Patch of 20 sites after growth, T*+15 K: 0 sites
Patch of 20 sites after growth, T*-15 K: 62 sites
Crystal-branch heat-flow runs (half = half of melt frozen):
Heating 0.3 ns: lowest 1216 K; half 14.97 m/s, 1216 K
Heating 1.0 ns: lowest 1384 K; half 15.30 m/s, 1384 K
Heating 3.0 ns: lowest 1493 K; half 12.52 m/s, 1494 K
Heating 10.0 ns: lowest 1571 K; half 8.68 m/s, 1572 K
Heating 30.0 ns: lowest 1616 K; half 5.75 m/s, 1616 K
30 ns: speed from heat fluxes at half: 5.77 m/s
30 ns, crystal prefactor doubled: speed ratio 1.093
30 ns, same change: undercooling ratio 0.514
3 ns, finer grid: lowest 1493 K; half 12.52 m/s
10 ns, k rising as 1/T: lowest 1521 K; half 11.10 m/s
Driving energy at T*: 93.9 meV
Heat-capacity term (2 J/(mol K)): 0.61 meV, 0.65 %
Excess entropy -0.1 k: Ta 1401 K, T* 1332 K, threshold 15.72 m/s
Excess entropy +0.1 k: Ta 1493 K, T* 1435 K, threshold 14.37 m/s
Crystal prefactor halved: T* 1417 K, threshold 7.38 m/s
Amorphous prefactor halved: T* 1275 K, threshold 15.74 m/s
Solid-phase regrowth at T* in 10 ns: 0.0070 nm
all good
```
